# Binding of an Electron by a Thin Cubic Lamella in Hexagonal SiC

A hexagonal silicon carbide layer may contain a thin lamella with cubic stacking. The conduction-band edge of cubic SiC lies below that of the hexagonal host, so the lamella attracts electrons. Two quick estimates of the resulting level both fail. Taking the band offset as the binding energy gives nearly 1 eV for a lamella one bilayer thick, which is far too large. Arguing that so thin a well cannot hold an electron gives zero, which is also wrong: in one dimension a weak attractive well between equal barriers does bind. For a sufficiently thin lamella between equal barriers, the binding energy is proportional to the square of the product of depth and thickness.

## The model and its small parameter

Let $z$ be the coordinate along the hexagonal $c$ axis, normal to the lamella, which occupies $0<z<d$. Four assumptions are made at first:

- One conduction band with effective mass $m$ along $c$ describes both crystals.
- The band minima of host and lamella share the same in-plane wavevector, and the electron has that wavevector. Only motion along $z$ then remains.
- The host bands are flat and equally high on both sides.
- The host extends on each side much farther than the bound state does.

Energies are measured from the host conduction edge, and a bound state has energy $-E_b$ with $E_b>0$. The lamella lowers the potential energy by $W(z)\ge 0$, which vanishes outside $0<z<d$. The envelope function obeys

$$-\frac{\hbar^2}{2m}\psi''-W(z)\psi=-E_b\psi. \tag{1}$$

For a lamella with sharp interfaces, $W=V$ inside, where $V$ is the band offset. Define

$$A=\int W\,dz,\quad \kappa=\frac{\sqrt{2mE_b}}{\hbar},\quad \kappa_0=\frac{mA}{\hbar^2},\quad E_0=\frac{\hbar^2\kappa_0^2}{2m}=\frac{mA^2}{2\hbar^2},\quad \beta=\kappa_0 d. \tag{2}$$

Outside the lamella $\psi$ decays as $e^{-\kappa|z|}$, so $1/\kappa$ is its decay length. For the square well $A=Vd$, and therefore

$$E_0=\frac{m(Vd)^2}{2\hbar^2},\qquad \beta=\frac{mVd^2}{\hbar^2},\qquad E_0=\tfrac12\beta V. \tag{3}$$

The claim is that $E_b\to E_0$ when $\beta\ll1$. The number $\beta$ compares the thickness with the decay length $1/\kappa_0$. By the last relation in (3), it also measures the binding energy against the offset. "Thin" and "shallow" are thus the same condition, and it is not met merely because the lamella has few atomic layers.

## An upper bound for any shape

Multiply (1) by $-2m/\hbar^2$ and rearrange:

$$-\psi''+\kappa^2\psi=\frac{2m}{\hbar^2}W\psi. \tag{4}$$

The function $G(z)=e^{-\kappa|z|}/(2\kappa)$ satisfies $-G''+\kappa^2G=\delta(z)$. Away from the origin $G''=\kappa^2G$, while at the origin its slope falls from $+\tfrac12$ to $-\tfrac12$, which supplies the unit delta function. Solutions of the homogeneous equation grow on one side and must be excluded. Hence

$$\psi(z)=\frac{m}{\hbar^2\kappa}\int e^{-\kappa|z-z'|}\,W(z')\,\psi(z')\,dz'. \tag{5}$$

The ground state has no nodes and can be taken positive. Evaluate (5) where $\psi$ has its largest value $\psi_M$. On the right, the exponential is at most 1 and $\psi(z')\le\psi_M$, so

$$\psi_M\le\frac{m}{\hbar^2\kappa}\,\psi_M A
\quad\Rightarrow\quad \kappa\le\kappa_0
\quad\Rightarrow\quad E_b\le E_0. \tag{6}$$

Within the assumptions of the model, the leading formula therefore never underestimates the binding.

## A lower bound, and the leading law

The variational principle supplies the other side. Take the normalized trial function

$$\phi(z)=\sqrt{q}\,e^{-q|z-d/2|},\qquad \int\phi^2dz=q\cdot\frac{2}{2q}=1. \tag{7}$$

Since $\phi'^2=q^2\phi^2$, its kinetic energy is $\hbar^2q^2/2m$. The energy expectation value is

$$\langle H\rangle=\frac{\hbar^2q^2}{2m}-q\int W e^{-2q|z-d/2|}dz. \tag{8}$$

As $q\to0$ the attractive term is proportional to $q$ and the kinetic term to $q^2$. A small enough $q$ makes (8) negative, so a bound state exists however weak the well is. This step needs equal barriers on the two sides; the polarization step treated below removes that equality.

Now choose $q=\kappa_0$. The kinetic energy is then $E_0$. Inside the lamella $|z-d/2|\le d/2$, and $e^{-x}\ge1-x$, so the integral in (8) is at least $A(1-\kappa_0d)=A(1-\beta)$. Because $\kappa_0A=mA^2/\hbar^2=2E_0$,

$$E_b\ge-\langle H\rangle\ge2E_0(1-\beta)-E_0=E_0(1-2\beta). \tag{9}$$

For the square well the integral can be done in full:

$$\kappa_0V\int_0^d e^{-2\kappa_0|z-d/2|}dz=V\left(1-e^{-\beta}\right)\ge V\left(\beta-\tfrac12\beta^2\right)=2E_0\left(1-\tfrac12\beta\right), \tag{10}$$

where the last step uses $V\beta=2E_0$. Subtracting the kinetic energy $E_0$ and combining with (6) gives

$$E_0(1-\beta)\le E_b\le E_0\qquad\text{(square well)}. \tag{11}$$

Both sides approach $E_0$ as $\beta\to0$, which proves the leading law. Equations (6) and (9) prove the same for every attractive profile of width $d$. A lamella with graded interfaces has the same leading binding as a sharp one if the area $A$ is the same. Numerical diagonalization for $\beta=0.02$, 0.1 and 0.3 places the square well within (11), and a triangular well of equal area within (6) and (9).

Equation (8) also shows where the square comes from. For a wide state the attraction is nearly $-qA$: the probability density at the lamella is $q$, and the electron feels the well only there. Minimizing $\hbar^2q^2/2m-qA$ over $q$ gives $q=mA/\hbar^2=\kappa_0$. The attraction is then $-2E_0$ and the kinetic energy $+E_0$. Doubling the area doubles the strength of the well and also doubles the density at the well, so the binding rises fourfold.

## First correction, and which mass enters

The cubic and hexagonal crystals have different masses. Let $m_h$ be the host mass and $m_w$ the mass in the lamella. The kinetic operator becomes $-\tfrac12\hbar^2\,\frac{d}{dz}\frac1{m(z)}\frac{d}{dz}$, which requires $\psi$ and $\psi'/m$ to be continuous at the interfaces. The symmetric ground state of the square well is

$$\psi\propto\cos k\!\left(z-\tfrac d2\right)\ \text{inside},\qquad k^2=\frac{2m_w(V-E_b)}{\hbar^2}, \tag{12}$$

and decays with $\kappa=\sqrt{2m_hE_b}/\hbar$ outside. At $z=d$ the ratio $\psi'/(m\psi)$ is $-(k/m_w)\tan(kd/2)$ from inside and $-\kappa/m_h$ from outside. Equating them gives

$$\frac{k}{m_w}\tan\frac{kd}{2}=\frac{\kappa}{m_h}. \tag{13}$$

For a thin well $kd$ is small, and $\tan x= x+x^3/3+\dots$ turns (13) into

$$\kappa= m_h\left[\frac{k^2d}{2m_w}+\frac{k^4d^3}{24m_w}+\dots\right]. \tag{14}$$

In the first term insert $k^2$ from (12); the mass $m_w$ cancels. In the second term, which is already small, $k^4\simeq4m_w^2V^2/\hbar^4$ suffices:

$$\kappa\simeq\frac{m_h(V-E_b)d}{\hbar^2}+\frac{m_hm_wV^2d^3}{6\hbar^4}. \tag{15}$$

Write $\beta_h=m_hVd^2/\hbar^2$ and $\beta_w=m_wVd^2/\hbar^2$, and let $\kappa_0$ and $E_0$ contain $m_h$. To the order needed, $E_b/V\simeq\beta_h/2$. Taking out the factor $\kappa_0=m_hVd/\hbar^2$ and then squaring,

$$\kappa\simeq\kappa_0\left(1-\frac{\beta_h}{2}+\frac{\beta_w}{6}\right),\qquad
E_b\simeq E_0\left(1-\beta_h+\frac{\beta_w}{3}\right). \tag{16}$$

For equal masses this is $E_b\simeq E_0(1-2\beta/3)$, which lies between the bounds (11).

The mass in the leading formula is thus that of the host. The well changes $\psi'/m$ by an amount fixed by $Vd$, whatever the mass inside as long as $\beta_w$ is also small; the host mass then converts this change into a decay length.

In the opposite limit of a thick lamella, with equal masses, (13) drives $kd$ towards $\pi$, and

$$E_b\to V-\frac{\pi^2\hbar^2}{2md^2}\qquad\left(\beta\gg\tfrac12\pi^2\right). \tag{17}$$

The approach is slow, because the penetration into the barriers falls only as $\beta^{-1/2}$: at $\beta=50$ the true $V-E_b$ is about 0.7 of the term in (17), and (17) gives $E_b$ 3 % too low. The binding saturates at the offset, whereas $E_0$ grows as $d^2$ and passes $V$ at $\beta=2$.

## Polarization makes the two sides unequal

A hexagonal polytype has a polar axis and may carry a spontaneous polarization $P$ along $c$. Cubic SiC has several equivalent $\langle111\rangle$ directions and no unique polar axis, so by symmetry it has no such polarization if unstrained. Let the field in the host be zero and let the interfaces carry no free charge. The electric displacement is then $P$ in the host and $\varepsilon F$ in the lamella. Its continuity gives, in magnitude,

$$F=\frac P\varepsilon,\qquad \Delta=eFd. \tag{18}$$

The host edge on one side is higher than on the other by $\Delta$. Place the lower side at $z<0$ and measure $E_b$ from it. The two decay constants obey

$$\kappa_L^2=\frac{2mE_b}{\hbar^2},\qquad \kappa_R^2=\frac{2m(E_b+\Delta)}{\hbar^2}. \tag{19}$$

Integrate the envelope equation across the lamella. The wavefunction hardly varies there, and both $E_b$ and $\Delta$ are small beside $V$, so $\psi'(d)-\psi'(0)\simeq-(2mVd/\hbar^2)\psi$. The slopes are $-\kappa_R\psi$ at $d$ and $+\kappa_L\psi$ at 0. Therefore

$$\kappa_L+\kappa_R=2\kappa_0. \tag{20}$$

From (19), $\kappa_R^2-\kappa_L^2=2m\Delta/\hbar^2$. Dividing by (20) gives $\kappa_R-\kappa_L=m\Delta/(\hbar^2\kappa_0)$. Half the difference between (20) and this result is

$$\kappa_L=\kappa_0-\frac{m\Delta}{2\hbar^2\kappa_0}=\kappa_0\left(1-\frac{\Delta}{4E_0}\right), \tag{21}$$

where $\hbar^2\kappa_0^2=2mE_0$ was used. Hence, to leading order,

$$E_b=E_0\left(1-\frac{\Delta}{4E_0}\right)^2\quad\text{for }\Delta<4E_0. \tag{22}$$

For larger $\Delta$, (21) would give a negative $\kappa_L$, a function that grows to the left, and there is no bound state. Diagonalization at $\beta=0.04$ finds a bound state for $\Delta=3E_0$ and none for $\Delta=5E_0$.

This changes the limit $d\to0$ at fixed field. The step falls as $d$ but $E_0$ falls as $d^2$, so the step wins in the end. Setting $eFd=4E_0=2mV^2d^2/\hbar^2$ gives the critical thickness

$$d_c=\frac{\hbar^2eF}{2mV^2}. \tag{23}$$

The law $E_b\simeq E_0$ thus needs two conditions, $\beta\ll1$ and $\Delta\ll4E_0$.

## A well one bilayer thick in 4H-SiC

In perfect 4H-SiC every second bilayer already has cubic stacking, and its effect is contained in the host band structure. A single cubic bilayer is therefore not a defect in this crystal. The example uses one bilayer only as the thickness of an equivalent square well, to show the size of each term.

Take rough typical values for a cubic lamella in n-type 4H-SiC: $V=0.90$ eV, $m=0.33\,m_0$ along $c$, and one bilayer, $d=0.25$ nm. With $\hbar^2/m_0=0.0762$ eV nm$^2$,

$$\beta=\frac{0.33\times0.90\times0.25^2}{0.0762}=0.244,\qquad
E_0=\frac{0.33\times(0.225)^2}{2\times0.0762}=0.110\ \text{eV}.$$

The bounds (11) confine the square-well binding to between 0.083 and 0.110 eV. Solving (13) with equal masses gives 0.095 eV, or 95 meV. The leading formula is 16 % above this value, and the corrected form $E_0(1-2\beta/3)=0.092$ eV is about 3 % below it. The leading decay length is $1/\kappa_0=1.03$ nm, four times the thickness, and 80 % of the probability lies outside the lamella.

With $V$ and $m$ held fixed, thicker lamellae leave the shallow regime quickly:

| $d$ (nm) | $\beta$ | $E_0$ (eV) | Square well (eV) |
|---|---|---|---|
| 0.25 | 0.24 | 0.110 | 0.095 |
| 0.50 | 0.97 | 0.438 | 0.273 |
| 1.00 | 3.90 | 1.754 | 0.539 |

At two bilayers $E_0$ is 61 % too large. At 1 nm it exceeds the offset itself, which no level in the well can do. The error falls to 10 % at $d=0.198$ nm, less than one bilayer. For these parameters the leading formula is an estimate for a single bilayer, and (13) is needed beyond that.

## What the model leaves out

The following changes are for one bilayer and, unless stated otherwise, are relative to the square-well value of 0.095 eV.

**Cubic mass.** The conduction valley of cubic SiC is elongated along a cube axis, with masses of roughly $0.68\,m_0$ along it and $0.25\,m_0$ across it. The lamella normal is $[111]$, whose squared direction cosines are each $1/3$. The inverse mass along it is therefore $\frac13(1/0.68)+\frac23(1/0.25)$ in units of $1/m_0$, or $m_w=0.317\,m_0$. The binding changes by less than 1 %.

**Polarization.** A rough value $P=1\ \mu$C/cm$^2$ and relative permittivity 10 give $F=1.13$ MV/cm and $\Delta=0.028$ eV. Then $\Delta/(4E_0)=0.064$, and (22) lowers the leading value from 0.110 to 0.096 eV. Diagonalization with the full thickness gives 0.081 eV, 14 % below the square well without a step. The critical thickness (23) is 0.016 nm, far below one bilayer, so the loss of binding is not reached here. The two conditions $\beta\ll1$ and $\Delta\ll4E_0$ are nevertheless not well met together at any thickness: with this step $E_0$ exceeds the binding by 35 % at one bilayer and by at least about 33 % for every $d$, the smallest excess lying near 0.19 nm.

**Band offset.** Since $E_0\propto V^2$, the result is sensitive to $V$. Offsets of 0.8 and 1.0 eV give 0.076 and 0.115 eV, changes of about 20 % down and 22 % up.

**A second band.** 4H-SiC has another conduction-band minimum roughly 0.12 eV above the first, a distance comparable with the binding energy. Suppose that it has the same mass and offset, and that the lamella mixes the two bands with an assumed strength $0.3V$. The binding rises to 0.120 eV, by 27 %. Such mixing cannot reduce the binding: the one-band state is still an allowed trial function with unchanged energy. The strength is an assumption, so the figure shows the sensitivity and is not a correction to apply.

**Charge in the well.** Captured electrons deplete nearby donors of density $N$ over a width $w$. Poisson's equation gives a band bending $e^2Nw^2/2\varepsilon$ and a field $eNw/\varepsilon$ beside the well. For $N=10^{16}$ cm$^{-3}$ and a bending equal to the binding energy, the field is 0.019 MV/cm. It changes the potential energy by 2 meV over one decay length, so at this doping flat bands are a fair assumption near the well. The field grows as $\sqrt N$: the same estimate gives 20 meV at $10^{18}$ and 65 meV at $10^{19}$ cm$^{-3}$, so the assumption fails in heavily doped material.

**Temperature.** The thermal energy is 0.026 eV at 300 K and 0.043 eV at 500 K. The binding is 3.7 and 2.2 times as large, so thermal escape becomes easier over this range.

**Applied field.** In a blocking device the host field may reach roughly 2 MV/cm. The potential energy then falls by 0.22 eV over the decay length $1/\kappa=1.10$ nm of the square-well state, more than twice the binding energy. The semiclassical tunnelling exponent through the resulting triangular barrier is

$$2\int_0^{E_b/eF_a}\frac{\sqrt{2m(E_b-eF_az)}}{\hbar}\,dz=\frac{4\sqrt{2m}\,E_b^{3/2}}{3\hbar eF_a}, \tag{24}$$

with $F_a$ the applied field. Its value is 0.57. A true barrier would need an exponent well above 1, so at this field the lamella holds no well-defined level. The exponent varies as $1/F_a$ at fixed $E_b$ and reaches 10 near 0.11 MV/cm. Below about that field the level is sharp and its energy is close to the flat-band value. It is still not permanent: at an exponent of 10 the electron tunnels out in roughly 0.1 ns.

Compared with a real 4H-SiC layer, the parameters above are typical in size, but the thickness is not: a cubic inclusion in 4H-SiC needs more than one cubic bilayer in succession, and it can be much thicker. At two bilayers $\beta$ is already near 1 for these parameters, so such an inclusion lies outside the range of the leading law. One bilayer is also the thickness at which a continuum description is crudest. A stacking fault alters the order of a few layers, and the width of its equivalent square well is not sharply defined. That matters, because doubling $d$ at fixed $V$ nearly triples the binding, from 0.095 to 0.273 eV. The figure of about 0.1 eV is therefore a model estimate at low field and not a prediction for a particular fault. At a blocking field near 2 MV/cm the flat-band assumption fails, and the level is lost rather than merely shifted. The values used here are listed in the numerical output below.

## Table of computed values

```
INPUTS (rough typical values)
hbar^2/m0 = 0.07620 eV nm^2
band offset V = 0.90 eV
host mass along c = 0.33 m0
one bilayer d = 0.25 nm
ONE BILAYER
beta = 0.2436
area V d = 0.2250 eV nm
leading kappa = 0.9744 1/nm
leading decay length 1/kappa = 1.026 nm
leading binding E0 = 0.1096 eV = 109.6 meV
lower bound E0(1-beta) = 0.0829 eV
first-corrected E0(1-2beta/3) = 0.0918 eV
square-well binding = 0.0946 eV = 94.6 meV
excess of E0 over square well = 15.9 %
THICKNESS SERIES: d (nm), beta, E0 (eV), square well (eV)
0.25  0.244  0.110  0.095
0.50  0.974  0.438  0.273
1.00  3.898  1.754  0.539
thickness where E0 is 10 % too large = 0.198 nm
NEGLECTED EFFECTS, ONE BILAYER
cubic X-valley masses = 0.68, 0.25 m0
cubic mass along [111] = 0.317 m0
binding with cubic mass in well = 0.0944 eV
polarization = 1.0 uC/cm2
relative permittivity = 10.0
field in lamella = 1.13 MV/cm
potential step Delta = 0.0282 eV
Delta/(4 E0) = 0.0644
leading binding with step = 0.0960 eV
numerical binding with step = 0.0810 eV
critical thickness for binding = 0.0161 nm
probability outside the well = 80.4 %
second band above host edge = 0.12 eV
assumed band coupling / V = 0.30
binding with second band = 0.1199 eV
square-well binding for V = 0.8 eV: 0.0759 eV
square-well binding for V = 1.0 eV: 0.1151 eV
kT at 300 K = 0.0259 eV
kT at 500 K = 0.0431 eV
donor density = 1.0e+16 cm^-3
field beside charged well = 0.0185 MV/cm
its drop over 1/kappa = 2.04 meV
blocking field = 2.0 MV/cm
its drop over 1/kappa = 0.221 eV
tunnelling exponent in blocking field = 0.57
```
